# EUV absorption by low-pressure hydrogen along a beam path: test program

```python
# Result under test: the fraction of EUV light absorbed by a uniform ideal gas
#   A = 1 - exp(-tau),  tau = n sigma L,  n = P / (kB T)
# P pressure, T temperature, n molecules per volume, L path length,
# sigma absorption cross section per H2 molecule, tau optical depth.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

kB = const.k
pressure = 5.0            # Pa
temperature = 300.0       # K
sigma = 5e-24             # m^2 per molecule
path = 2.0                # m
wavelength = 13.5e-9      # m


def optical_depth(p, t, cross_section, length):
    return p * cross_section * length / (kB * t)


def slab_loss(density, cross_section, length, slabs=100000):
    """Loss found by passing the light through many thin slabs in turn."""
    light = 1.0
    blocked = density * cross_section * length / slabs
    for _ in range(slabs):
        light -= light * blocked
    return 1.0 - light


density = pressure / (kB * temperature)
column = density * path
tau = optical_depth(pressure, temperature, sigma, path)
loss = -np.expm1(-tau)

# Pressure from the momentum flux of Maxwell-distributed molecules on a wall
mass = 2 * 1.008 * const.atomic_mass
speed = np.sqrt(kB * temperature / mass)
flux_integral, _ = quad(
    lambda u: 2 * u**2 * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi), 0, 12)
wall_pressure = density * mass * speed**2 * flux_integral
assert abs(wall_pressure / pressure - 1) < 1e-8

# Random absorbing discs in a unit square, ray through the centre, depth 1
rng = np.random.default_rng(7)
discs, test_depth = 400, 1.0
radius_squared = test_depth / discs / np.pi
passed, rays = 0, 0
for _ in range(20):
    x = rng.random((2000, discs)) - 0.5
    y = rng.random((2000, discs)) - 0.5
    hit = (x**2 + y**2 < radius_squared).any(axis=1)
    passed += int((~hit).sum())
    rays += hit.size
disc_transmission = passed / rays
# statistical error is about 0.0024; tolerance is four times that
assert abs(disc_transmission - np.exp(-test_depth)) < 0.01

# Slab by slab absorption for the example, and the small-depth bounds
loss_slabs = slab_loss(density, sigma, path)
assert abs(loss_slabs / loss - 1) < 1e-6
assert tau - tau**2 / 2 < loss_slabs < tau
assert abs(100 * loss_slabs - 1.2) < 0.05

# Pressure that gives a chosen loss
target_loss = 0.05
target_pressure = -kB * temperature * np.log(1 - target_loss) / (sigma * path)
check = slab_loss(target_pressure / (kB * temperature), sigma, path)
assert abs(check / target_loss - 1) < 1e-5

# Photoionization of a free H atom from its dipole matrix element (atomic units)
photon_joule = const.h * const.c / wavelength
photon_ev = photon_joule / const.e
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
omega = photon_joule / hartree
k = np.sqrt(2 * omega - 1)
nodes, weights = np.polynomial.legendre.leggauss(120)
r = 12.5 * (nodes + 1)
w = 12.5 * weights
coulomb = np.array([float(mp.re(mp.coulombf(1, -1 / k, k * s))) for s in r])
radial = np.sqrt(2 / (np.pi * k)) * np.sum(w * coulomb * r * 2 * r * np.exp(-r))
sigma_atom = 4 * np.pi**2 * const.alpha * omega / 3 * radial**2 * bohr**2
threshold = 512 * np.pi**2 * const.alpha * bohr**2 / (3 * np.exp(4))
closed_form = (threshold * (0.5 / omega)**4
               * np.exp(4 - 4 * np.arctan(k) / k) / (1 - np.exp(-2 * np.pi / k)))
assert abs(sigma_atom / closed_form - 1) < 1e-4
assert 0.5 < 2 * sigma_atom / sigma < 2.0

# Sizes of neglected effects
loss_sigma_up = -np.expm1(-1.3 * tau)
hot_temperature = 400.0
loss_hot = -np.expm1(-optical_depth(pressure, hot_temperature, sigma, path))
impurity_pressure, impurity_sigma = 1e-3, 5e-22
tau_impurity = optical_depth(impurity_pressure, temperature, impurity_sigma, path)
thomson = const.physical_constants["Thomson cross section"][0]
scatter_ratio = 4 * thomson / sigma
pulse_energy, beam_area = 5e-3, 1e-5
ionized = sigma * pulse_energy / photon_joule / beam_area
diameter = 0.3e-9
virial = density * 2 * np.pi * diameter**3 / 3
assert max(scatter_ratio, ionized, virial) < 1e-3

print(f"Pressure: {pressure:.1f} Pa")
print(f"Temperature: {temperature:.0f} K")
print(f"Cross section per H2 molecule: {sigma:.2e} m^2")
print(f"Path length: {path:.1f} m")
print(f"Wavelength: {wavelength * 1e9:.1f} nm")
print(f"Photon energy: {photon_ev:.1f} eV")
print(f"Boltzmann constant: {kB:.6e} J/K")
print(f"Thermal energy kB T: {kB * temperature:.4e} J")
print(f"Number density: {density:.4e} m^-3")
print(f"Column density n L: {column:.4e} m^-2")
print(f"Optical depth: {tau:.6f} (no unit)")
print(f"Loss, exponential law: {100 * loss:.4f} percent")
print(f"Loss, product of thin slabs: {100 * loss_slabs:.4f} percent")
print(f"Transmission: {100 * (1 - loss):.4f} percent")
print(f"Loss, small-depth estimate: {100 * tau:.4f} percent")
print(f"Excess of that estimate: {100 * (tau - loss):.4f} percentage points")
print(f"Bound tau^2/2 on the excess: {50 * tau**2:.4f} percentage points")
print(f"Wall pressure from momentum flux: {wall_pressure:.6f} Pa")
print(f"Random discs, depth: {test_depth:.1f} (no unit)")
print(f"Random discs, number of rays: {rays}")
print(f"Random discs, transmission: {disc_transmission:.4f} (no unit)")
print(f"Exponential law at that depth: {np.exp(-test_depth):.4f} (no unit)")
print(f"Chosen loss for inverse question: {100 * target_loss:.1f} percent")
print(f"Pressure for chosen loss: {target_pressure:.2f} Pa")
print(f"Free H atom cross section, matrix element: {sigma_atom:.3e} m^2")
print(f"Free H atom cross section, closed form: {closed_form:.3e} m^2")
print(f"Two free H atoms: {2 * sigma_atom:.3e} m^2")
print(f"Loss if sigma is 30 percent larger: {100 * loss_sigma_up:.3f} percent")
print(f"Warmer gas temperature: {hot_temperature:.0f} K")
print(f"Loss in warmer gas, same pressure: {100 * loss_hot:.3f} percent")
print(f"Impurity pressure: {impurity_pressure:.1e} Pa")
print(f"Impurity cross section, rough: {impurity_sigma:.1e} m^2")
print(f"Impurity optical depth: {tau_impurity:.3e} (no unit)")
print(f"Impurity depth / hydrogen depth: {100 * tau_impurity / tau:.2f} percent")
print(f"Impurity pressure / H2 pressure: {100 * impurity_pressure / pressure:.3f} percent")
print(f"Thomson cross section: {thomson:.3e} m^2")
print(f"Scattering / absorption: {scatter_ratio:.2e} (no unit)")
print(f"Pulse energy, rough: {pulse_energy * 1e3:.1f} mJ")
print(f"Beam area near focus, rough: {beam_area:.1e} m^2")
print(f"Fraction ionized by one pulse: {ionized:.2e} (no unit)")
print(f"Hard-sphere diameter, rough: {diameter * 1e9:.1f} nm")
print(f"Non-ideal gas correction n B: {virial:.2e} (no unit)")
print("all tests passed")
```

Output:

```
Pressure: 5.0 Pa
Temperature: 300 K
Cross section per H2 molecule: 5.00e-24 m^2
Path length: 2.0 m
Wavelength: 13.5 nm
Photon energy: 91.8 eV
Boltzmann constant: 1.380649e-23 J/K
Thermal energy kB T: 4.1419e-21 J
Number density: 1.2072e+21 m^-3
Column density n L: 2.4143e+21 m^-2
Optical depth: 0.012072 (no unit)
Loss, exponential law: 1.1999 percent
Loss, product of thin slabs: 1.1999 percent
Transmission: 98.8001 percent
Loss, small-depth estimate: 1.2072 percent
Excess of that estimate: 0.0073 percentage points
Bound tau^2/2 on the excess: 0.0073 percentage points
Wall pressure from momentum flux: 5.000000 Pa
Random discs, depth: 1.0 (no unit)
Random discs, number of rays: 40000
Random discs, transmission: 0.3661 (no unit)
Exponential law at that depth: 0.3679 (no unit)
Chosen loss for inverse question: 5.0 percent
Pressure for chosen loss: 21.25 Pa
Free H atom cross section, matrix element: 2.516e-24 m^2
Free H atom cross section, closed form: 2.516e-24 m^2
Two free H atoms: 5.031e-24 m^2
Loss if sigma is 30 percent larger: 1.557 percent
Warmer gas temperature: 400 K
Loss in warmer gas, same pressure: 0.901 percent
Impurity pressure: 1.0e-03 Pa
Impurity cross section, rough: 5.0e-22 m^2
Impurity optical depth: 2.414e-04 (no unit)
Impurity depth / hydrogen depth: 2.00 percent
Impurity pressure / H2 pressure: 0.020 percent
Thomson cross section: 6.652e-29 m^2
Scattering / absorption: 5.32e-05 (no unit)
Pulse energy, rough: 5.0 mJ
Beam area near focus, rough: 1.0e-05 m^2
Fraction ionized by one pulse: 1.70e-04 (no unit)
Hard-sphere diameter, rough: 0.3 nm
Non-ideal gas correction n B: 6.83e-08 (no unit)
all tests passed
```
